**Pauli-corrected LO-phonon factors at the chemical potential**

For a state at the chemical potential μ, the decay coefficients for LO-phonon absorption and emission both equal 1/sinh(x), where x is the phonon energy divided by kT. The program builds two electron states and one phonon mode as explicit Fock-space matrices with Gibbs weights, and asserts this result at three values of x. It also asserts the small-x and large-x limits, the slopes at μ, the general formulas at sampled energies away from μ, and the behaviour with electrons hotter than the lattice. The closed Fröhlich rates are compared with a numerical integral over final directions. For rough GaAs values at 300 K the output gives 0.5296 for both factors, but unscreened rates of about 3.3 and 2.7 per picosecond, because the phase space differs. The remaining lines size neglected effects; static screening, for instance, reduces the rates to roughly a third.

## Check in Python

```python
# Result under test: for a state exactly at the chemical potential mu, the
# Pauli-corrected LO-phonon factors for absorption and emission are both
# 1/sinh(x), x = phonon energy / kT.  The factor is the decay coefficient of a
# small excess occupation of one state, all else being in equilibrium:
#   absorption N + f(E + w),   emission N + 1 - f(E - w),
# N = Bose occupation, f = Fermi occupation, w = phonon energy.
# In equilibrium it equals the blocked one-way factor divided by 1 - f(E).
# Rates use the Froehlich coupling in atomic units (hbar = e = m_e = 1).
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import expit

HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]
BOHR_M = const.physical_constants["Bohr radius"][0]
TIME_S = const.physical_constants["atomic unit of time"][0]
KB_EV = const.k / const.e
HBAR_EVS = const.hbar / const.e


def bose(x):
    return 1.0 / np.expm1(x)


def fermi(y):
    return expit(-y)


# ---- Statistical factors from explicit Fock-space matrices ----
def fock_rates(level, partner, x, absorb, bias=0.0, n_boson=150):
    """Occupation of the state, out-flow and in-flow for unit coupling.
    level, partner: electron energies from mu in kT; x: phonon energy in kT;
    bias disturbs the occupation of the first state only."""
    c = np.array([[0.0, 1.0], [0.0, 0.0]])
    c_state = np.kron(c, np.eye(2))
    c_partner = np.kron(np.diag([1.0, -1.0]), c)
    lower = np.diag(np.sqrt(np.arange(1.0, n_boson)), 1)
    event = np.kron(c_partner.T @ c_state, lower if absorb else lower.T)
    ones = np.ones(n_boson)
    n_state = np.kron(np.diag(c_state.T @ c_state), ones)
    n_partner = np.kron(np.diag(c_partner.T @ c_partner), ones)
    n_phonon = np.kron(np.ones(4), np.arange(n_boson))
    weight = np.exp(-(level + bias) * n_state - partner * n_partner
                    - x * n_phonon)
    weight /= weight.sum()
    strength = event**2
    return (weight @ n_state, (strength @ weight).sum(),
            (weight @ strength).sum())


def fock_decay(level, partner, x, absorb):
    """Minus the slope of net in-flow against the state's occupation."""
    f1, out1, in1 = fock_rates(level, partner, x, absorb, bias=-0.2)
    f2, out2, in2 = fock_rates(level, partner, x, absorb, bias=0.2)
    return -((in1 - out1) - (in2 - out2)) / (f1 - f2)


def fock_ratio(level, partner, x, absorb):
    """Blocked one-way factor divided by the emptiness of the state."""
    f0, out, _ = fock_rates(level, partner, x, absorb)
    return out / (f0 * (1 - f0))


# ---- Example: heavily doped n-type GaAs channel, rough typical values ----
temp = 300.0
w_ev, mu_ev = 0.036, 0.080
mass, eps_inf, eps_static = 0.067, 10.9, 12.9
gap_ev, l_offset_ev, l_mass = 1.42, 0.29, 0.56
mobility_cm2 = 2500.0
hot_temp = 400.0

kt_ev = KB_EV * temp
x_ex = w_ev / kt_ev
w, mu, kt = w_ev / HARTREE_EV, mu_ev / HARTREE_EV, kt_ev / HARTREE_EV
polar = 1 / eps_inf - 1 / eps_static
assert mu > w, "emission needs a final state inside the band"

for x in (0.3, x_ex, 5.0):
    target = 1 / np.sinh(x)
    for absorb, partner in ((True, x), (False, -x)):
        f0, out, back = fock_rates(0.0, partner, x, absorb)
        assert abs(out - back) < 1e-12
        assert abs(out / f0 - target / 2) < 1e-10 * max(1, target)
        assert abs(fock_ratio(0.0, partner, x, absorb) - target) < 1e-9
        assert abs(fock_decay(0.0, partner, x, absorb) - target) < 1e-9

# Limits of small and large x, against the Fock-space values
assert abs(fock_decay(0, 0.3, 0.3, True) - (1/0.3 - 0.3/6)) < 7*0.3**3/360
assert abs(fock_decay(0, 5.0, 5.0, True) / (2 * np.exp(-5.0)) - 1) < 1e-4

# Away from mu: general formulas, equality lost, sum smallest at mu
sums = []
for y in (-2.0, -1.0, 0.0, 1.0, 2.0):
    s_abs = fock_decay(y, y + x_ex, x_ex, True)
    s_em = fock_decay(y, y - x_ex, x_ex, False)
    assert abs(s_abs - (bose(x_ex) + fermi(y + x_ex))) < 1e-9
    assert abs(s_em - (bose(x_ex) + 1 - fermi(y - x_ex))) < 1e-9
    assert abs(fock_ratio(y, y + x_ex, x_ex, True) - s_abs) < 1e-9
    assert abs(fock_ratio(y, y - x_ex, x_ex, False) - s_em) < 1e-9
    if y != 0:
        assert abs(s_abs - s_em) > 0.01
    sums.append(s_abs + s_em)
assert int(np.argmin(sums)) == 2
h = 0.01
slope = 1 / (4 * np.cosh(x_ex / 2)**2)
for absorb, sign in ((True, 1), (False, -1)):
    upper = fock_decay(h, h + sign * x_ex, x_ex, absorb)
    below = fock_decay(-h, -h + sign * x_ex, x_ex, absorb)
    assert abs((upper - below) / (2 * h) + sign * slope) < 1e-5

# Electrons hotter than the lattice
x_hot = w_ev / (KB_EV * hot_temp)
hot_abs = fock_decay(0.0, x_hot, x_ex, True)
hot_em = fock_decay(0.0, -x_hot, x_ex, False)
hot_ratio_abs = fock_ratio(0.0, x_hot, x_ex, True)
hot_ratio_em = fock_ratio(0.0, -x_hot, x_ex, False)
assert abs(hot_abs - hot_em) < 1e-9
assert abs(hot_abs - (bose(x_ex) + fermi(x_hot))) < 1e-9
assert abs(hot_abs - 1 / np.sinh(x_ex)) > 1e-3
assert abs(hot_ratio_abs - hot_ratio_em) > 1e-3


# ---- Froehlich rates: angular integral over final wave vectors ----
def angular_rate(final, screen2=0.0, alpha=0.0, momentum=False):
    """Rate at mu per unit statistical factor; screen2 = squared screening
    wave number; alpha = nonparabolicity; momentum weights by axial loss."""
    k = np.sqrt(2 * mass * mu * (1 + alpha * mu))
    kf = np.sqrt(2 * mass * final * (1 + alpha * final))

    def integrand(cosine):
        q2 = k**2 + kf**2 - 2 * k * kf * cosine
        overlap = (np.sqrt((1 + alpha * mu) * (1 + alpha * final))
                   + alpha * np.sqrt(mu * final) * cosine)**2
        overlap /= (1 + 2 * alpha * mu) * (1 + 2 * alpha * final)
        loss = 1 - kf * cosine / k if momentum else 1.0
        return 2*np.pi*w*polar * q2 / (q2 + screen2)**2 * overlap * loss

    integral = quad(integrand, -1, 1, epsabs=0, epsrel=1e-10, limit=200)[0]
    return mass * (1 + 2 * alpha * final) * kf / (2 * np.pi) * integral


k_mu = np.sqrt(2 * mass * mu)
log_abs = 2 * np.arcsinh(np.sqrt(mu / w))
log_em = 2 * np.arccosh(np.sqrt(mu / w))
bare_abs = w * polar * mass / k_mu * log_abs
bare_em = w * polar * mass / k_mu * log_em
assert abs(angular_rate(mu + w) / bare_abs - 1) < 1e-8
assert abs(angular_rate(mu - w) / bare_em - 1) < 1e-8
factor = 1 / np.sinh(x_ex)
to_ps = factor / TIME_S * 1e-12


# ---- Electron density and sizes of neglected effects ----
def density(level, thermal, m_dos, derivative=False):
    def integrand(energy):
        f = fermi((energy - level) / thermal)
        value = f * (1 - f) / thermal if derivative else f
        return np.sqrt(2 * energy) * m_dos**1.5 / np.pi**2 * value
    top = max(level, 0) + 40 * thermal
    points = [level] if level > 0 else None
    return quad(integrand, 0, top, points=points, epsabs=0,
                epsrel=1e-9, limit=300)[0]


cold = density(mu, mu / 200, mass)
assert abs(cold / (k_mu**3 / (3 * np.pi**2)) - 1) < 1e-4
n_el = density(mu, kt, mass)
dn_dmu = density(mu, kt, mass, derivative=True)
step = 1e-3 * mu
finite = (density(mu + step, kt, mass) - density(mu - step, kt, mass))
assert abs(finite / (2 * step) / dn_dmu - 1) < 1e-5
to_cm3 = 1 / (BOHR_M * 100)**3
n_l = density(mu - l_offset_ev / HARTREE_EV, kt, l_mass)

screen2 = 4 * np.pi * dn_dmu / eps_inf
scr_abs = angular_rate(mu + w, screen2=screen2)
scr_em = angular_rate(mu - w, screen2=screen2)
alpha_ev = (1 - mass)**2 / gap_ev
alpha = alpha_ev * HARTREE_EV
np_abs = angular_rate(mu + w, alpha=alpha)
np_em = angular_rate(mu - w, alpha=alpha)
mom_abs = angular_rate(mu + w, momentum=True)
mom_em = angular_rate(mu - w, momentum=True)

plasma2 = 4 * np.pi * n_el / (eps_inf * mass)
trans2 = w**2 * eps_inf / eps_static
modes2 = np.sort(np.roots([1, -(w**2 + plasma2), plasma2 * trans2]).real)
for s in modes2:
    dielectric = (s - w**2) / (s - trans2) - plasma2 / s
    assert abs(dielectric) < 1e-8
low_ev, high_ev = np.sqrt(modes2) * HARTREE_EV
width_lo = (bare_abs + bare_em) * factor * HARTREE_EV
tau_mob = mobility_cm2 * 1e-4 * mass * const.m_e / const.e
width_mob = HBAR_EVS / tau_mob
x_cold = w_ev / (KB_EV * 77.0)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


print("Inputs: n-type GaAs channel, rough typical values")
show("temperature", temp, "K")
show("LO phonon energy", w_ev, "eV")
show("chemical potential above band edge", mu_ev, "eV")
show("effective mass", mass, "m_e")
show("high-frequency permittivity", eps_inf)
show("static permittivity", eps_static)
print("Statistical factors at mu")
show("kT", kt_ev, "eV")
show("x", x_ex)
show("Bose occupation N", bose(x_ex))
show("f(mu + phonon)", fermi(x_ex))
show("f(mu - phonon)", fermi(-x_ex))
show("absorption factor, Fock space", fock_decay(0, x_ex, x_ex, True))
show("emission factor, Fock space", fock_decay(0, -x_ex, x_ex, False))
show("1/sinh(x)", factor)
show("one-way blocked factor, each channel", factor / 2)
show("absorption factor at mu + kT", bose(x_ex) + fermi(1 + x_ex))
show("emission factor at mu + kT", bose(x_ex) + 1 - fermi(1 - x_ex))
show("x at 77 K", x_cold)
show("1/sinh(x) at 77 K", 1 / np.sinh(x_cold))
print("Unscreened Froehlich level-decay rates at mu")
show("phase-space logarithm, absorption", log_abs)
show("phase-space logarithm, emission", log_em)
show("absorption rate", bare_abs * to_ps, "1/ps")
show("emission rate", bare_em * to_ps, "1/ps")
show("absorption/emission rate ratio", bare_abs / bare_em)
print("Sizes of neglected effects")
show("electron density", n_el * to_cm3, "cm^-3", 3)
show("static screening length", BOHR_M*1e9/np.sqrt(screen2), "nm", 3)
show("screened/unscreened rate, absorption", scr_abs / bare_abs, "", 3)
show("screened/unscreened rate, emission", scr_em / bare_em, "", 3)
show("plasmon energy", np.sqrt(plasma2) * HARTREE_EV, "eV", 3)
show("lower coupled mode, long wave", low_ev, "eV", 3)
show("upper coupled mode, long wave", high_ev, "eV", 3)
show("1/sinh for lower mode", 1 / np.sinh(low_ev / kt_ev), "", 3)
show("1/sinh for upper mode", 1 / np.sinh(high_ev / kt_ev), "", 3)
show("input band gap", gap_ev, "eV")
show("nonparabolicity", alpha_ev, "1/eV", 3)
show("nonparabolic/parabolic rate, absorption", np_abs/bare_abs, "", 3)
show("nonparabolic/parabolic rate, emission", np_em/bare_em, "", 3)
show("momentum-loss/level-decay, absorption", mom_abs/bare_abs, "", 3)
show("momentum-loss/level-decay, emission", mom_em/bare_em, "", 3)
show("hot-electron temperature", hot_temp, "K")
show("hot decay factor, both channels", hot_abs)
show("hot ratio form, absorption", hot_ratio_abs)
show("hot ratio form, emission", hot_ratio_em)
show("LO level width", width_lo, "eV", 3)
show("input mobility", mobility_cm2, "cm2/Vs")
show("momentum-relaxation hbar/tau from mobility", width_mob, "eV", 3)
show("input L-valley offset", l_offset_ev, "eV")
show("input L-valley density-of-states mass", l_mass, "m_e")
show("L-valley/Gamma-valley density ratio", n_l / n_el, "", 3)
print("PASS")
```

Running it gives:

```
Inputs: n-type GaAs channel, rough typical values
temperature: 300 K
LO phonon energy: 0.036 eV
chemical potential above band edge: 0.08 eV
effective mass: 0.067 m_e
high-frequency permittivity: 10.9
static permittivity: 12.9
Statistical factors at mu
kT: 0.02585 eV
x: 1.393
Bose occupation N: 0.3306
f(mu + phonon): 0.199
f(mu - phonon): 0.801
absorption factor, Fock space: 0.5296
emission factor, Fock space: 0.5296
1/sinh(x): 0.5296
one-way blocked factor, each channel: 0.2648
absorption factor at mu + kT: 0.4143
emission factor at mu + kT: 0.7337
x at 77 K: 5.425
1/sinh(x) at 77 K: 0.008806
Unscreened Froehlich level-decay rates at mu
phase-space logarithm, absorption: 2.379
phase-space logarithm, emission: 1.908
absorption rate: 3.309 1/ps
emission rate: 2.654 1/ps
absorption/emission rate ratio: 1.247
Sizes of neglected effects
electron density: 2.03e+18 cm^-3
static screening length: 4.35 nm
screened/unscreened rate, absorption: 0.358
screened/unscreened rate, emission: 0.342
plasmon energy: 0.0619 eV
lower coupled mode, long wave: 0.032 eV
upper coupled mode, long wave: 0.0641 eV
1/sinh for lower mode: 0.634
1/sinh for upper mode: 0.169
input band gap: 1.42 eV
nonparabolicity: 0.613 1/eV
nonparabolic/parabolic rate, absorption: 1.04
nonparabolic/parabolic rate, emission: 0.975
momentum-loss/level-decay, absorption: 0.281
momentum-loss/level-decay, emission: 0.614
hot-electron temperature: 400 K
hot decay factor, both channels: 0.5909
hot ratio form, absorption: 0.489
hot ratio form, emission: 0.6927
LO level width: 0.00392 eV
input mobility: 2500 cm2/Vs
momentum-relaxation hbar/tau from mobility: 0.00691 eV
input L-valley offset: 0.29 eV
input L-valley density-of-states mass: 0.56 m_e
L-valley/Gamma-valley density ratio: 0.00154
PASS
```
